**Surface screening and the GW gap of a surface chain**

The program tests the interaction W(R) = 1/(εR) + g/√(R² + 4d²) between charges at depth d in a medium of dielectric constant ε, where R is their lateral distance and g = (ε − 1)/[ε(ε + 1)]. Finite-element solutions of the layered Poisson problem are asserted to agree with the in-plane screening (ε + 1)/2 and with the image term for charges on either side of the face. Diagonalization of a 200-cell ring is asserted to reproduce the gap widening as a weighted sum of image interactions, with non-negative weights that add up to one. Further assertions cover the localized limit, the reflection formula for wave-number-dependent screening, the chain polarizability and the convergence of the cluster. For rough silicon-like parameters the output shows a widening of 0.216 eV, which falls to 0.13 eV when the chains' own polarization is included. These values measure the change from a bulk to a surface surrounding for fixed orbitals within static COHSEX; they are not complete GW gaps.

## Check in Python

```python
# Result under test: two charges at depth d below the face of a dielectric eps
# interact as W(R) = 1/(eps R) + g/sqrt(R^2 + 4 d^2), g = (eps-1)/(eps(eps+1)),
# so that W -> 2/((eps+1) R) far apart. For fixed orbitals the image term dW
# widens a surface-chain gap by sum_R w_R dW(R a), with positive weights w_R
# of unit sum, within static COHSEX (screened exchange plus Coulomb hole).
# Symbols: Q lateral wave number, a chain period, +-delta site energies,
# t hopping, rho density matrix per spin. Units: nm and eV.
import numpy as np
from scipy import constants as sc
from scipy.sparse import diags, bmat, csc_matrix, vstack, hstack
from scipy.sparse.linalg import spsolve
from scipy.special import j0, erf

COUL = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9       # e^2/(4 pi eps0), eV nm
BOHR = sc.physical_constants["Bohr radius"][0] * 1e9
HARTREE = sc.physical_constants["Hartree energy in eV"][0]
eps, depth, period, spacing = 12.0, 0.15, 0.384, 0.665
delta, hop, width, buckle = 0.20, 0.50, 0.08, 0.05
cubic_edge, temperature = 0.543, 300.0
g = (eps - 1) / (eps * (eps + 1))


def image(R, depth_sum):
    """Extra interaction at the surface relative to the bulk."""
    return COUL * g / np.sqrt(R**2 + depth_sum**2)


# ---------- electrostatics by finite elements in z ----------
def tridiagonal(main_part, off):
    main = np.zeros(len(off) + 1)
    main[:-1] += main_part
    main[1:] += main_part
    return diags([off, main, off], [-1, 0, 1], format="csc")


def stiffness(z, Q, weight):
    h = np.diff(z)
    return tridiagonal(weight * (1 / h + Q**2 * h / 3),
                       weight * (-1 / h + Q**2 * h / 6))


def mass(z):
    h = np.diff(z)
    return tridiagonal(h / 3, h / 6)


def make_grid(Q):
    L = 15 / Q
    z = np.concatenate([np.linspace(-depth - L, -depth, 1500)[:-1],
                        np.linspace(-depth, 0, 400)[:-1],
                        np.linspace(0, L, 1500)])
    return z, 1499, 1898            # grid, charge node, interface node


def layered_potential(Q, eps_charge_side, eps_other_side, at_interface=False):
    z, source, interface = make_grid(Q)
    weight = np.where(np.arange(len(z) - 1) < interface,
                      eps_charge_side, eps_other_side)
    node = interface if at_interface else source
    rhs = np.zeros(len(z))
    rhs[node] = 4 * np.pi
    return spsolve(stiffness(z, Q, weight), rhs)[node]


for Q in (0.5, 3.0):
    plane = layered_potential(Q, eps, 1.0, True) * Q / (2 * np.pi)
    assert abs(plane * (eps + 1) / 2 - 1) < 1e-3
plane_screening = 1 / plane

x, wx = np.polynomial.legendre.leggauss(120)
Qs, wQ = (x + 1) * 4 / depth, wx * 4 / depth
R_test = depth * np.array([0.0, 1.0, 4.0, 12.0])
image_numeric = {}
for e1, e2 in ((eps, 1.0), (1.0, eps)):
    reflected = np.array([layered_potential(Q, e1, e2)
                          - layered_potential(Q, e1, e1) for Q in Qs])
    numeric = np.array([np.sum(wQ * Qs / (2 * np.pi) * j0(Qs * R) * reflected)
                        for R in R_test])
    formula = (e1 - e2) / (e1 * (e1 + e2)) / np.sqrt(R_test**2 + 4 * depth**2)
    assert np.allclose(numeric, formula, rtol=3e-3)
    image_numeric[e1] = COUL * numeric
far_W = COUL / (eps * R_test[-1]) + image_numeric[eps][-1]
assert abs(far_W * R_test[-1] * (eps + 1) / (2 * COUL) - 1) < 0.01


# ---------- surface chain: weights and direct diagonalization ----------
def exchange_weights(half_gap, t, count):
    p = 2 * np.pi * np.arange(4096) / 4096
    ratio = half_gap / np.sqrt(half_gap**2 + 4 * t**2 * np.sin(p / 2)**2)
    return np.array([np.mean(np.cos(p * R) * ratio) for R in range(count)])


def lattice_sum(weights, values):
    return weights[0] * values[0] + 2 * np.sum(weights[1:] * values[1:])


def ring_hamiltonian(cells, half_gap, t):
    n = 2 * cells
    H = np.diag(half_gap * (-1.0)**np.arange(n))
    for i in range(n):
        H[i, (i + 1) % n] -= t
        H[(i + 1) % n, i] -= t
    return H


def density_matrix(H):
    vectors = np.linalg.eigh(H)[1][:, :len(H) // 2]
    return vectors @ vectors.T


def self_energy(rho, dW):
    return -rho * dW + 0.5 * np.diag(np.diag(dW))


def band_edges(H):
    levels = np.linalg.eigvalsh(H)
    return levels[len(H) // 2 - 1], levels[len(H) // 2]


def ring_steps(n):
    m = np.abs(np.subtract.outer(np.arange(n), np.arange(n)))
    return np.minimum(m, n - m)


cells = 200
H = ring_hamiltonian(cells, delta, hop)
rho = density_matrix(H)
distance = ring_steps(2 * cells) * period / 2
dW_ring = image(distance, 2 * depth)
v_edge, c_edge = band_edges(H + self_energy(rho, dW_ring))
widening_ring = c_edge - v_edge - 2 * delta
count = 100
R_cells = period * np.arange(count)
w = exchange_weights(delta, hop, count)
widening = lattice_sum(w, image(R_cells, 2 * depth))
assert abs(widening_ring - widening) < 1e-6
assert np.all(w > -1e-12) and abs(lattice_sum(w, np.ones(count)) - 1) < 1e-8

# Localized limit against the electrostatic energy found by finite elements
H_loc = ring_hamiltonian(40, delta, 1e-5)
dW_loc = image(ring_steps(80) * period / 2, 2 * depth)
v_loc, c_loc = band_edges(H_loc + self_energy(density_matrix(H_loc), dW_loc))
half_image = image_numeric[eps][0] / 2
assert abs(c_loc - delta - half_image) < 2e-3
assert abs(v_loc + delta + half_image) < 2e-3

# Density matrix made consistent with the added self-energy
rho_sc = rho.copy()
for _ in range(60):
    rho_old = rho_sc
    rho_sc = density_matrix(H + self_energy(rho_sc, dW_ring))
assert np.max(np.abs(rho_sc - rho_old)) < 1e-7
v_sc, c_sc = band_edges(H + self_energy(rho_sc, dW_ring))
widening_sc = c_sc - v_sc - 2 * delta


def buckled_widening(outward_shift_of_filled):
    depths = depth + 0.5 * outward_shift_of_filled * (-1.0)**np.arange(2 * cells)
    dW = image(distance, np.add.outer(depths, depths))
    v, c = band_edges(H + self_energy(rho, dW))
    return c - v - 2 * delta


# ---------- wave-number-dependent screening ----------
density = 32 / cubic_edge**3                          # valence electrons / nm^3
density_au = density * BOHR**3
k_fermi = (3 * np.pi**2 * density_au)**(1 / 3)
k_tf = np.sqrt(4 * k_fermi / np.pi) / BOHR
kappa = k_tf * np.sqrt(eps / (eps - 1))


def sheet(Q, z):
    """Potential of a bulk charge sheet divided by 2 pi/Q."""
    P = np.sqrt(Q**2 + kappa**2)
    return np.exp(-Q * z) / eps + (1 - 1 / eps) * Q / P * np.exp(-P * z)


def nonlocal_reflection(Q):
    return sheet(Q, 2 * depth) - 2 * sheet(Q, depth)**2 / (1 + sheet(Q, 0.0))


# Direct solution: potential phi coupled to a polarization potential U inside
for Q in (3.0, 8.0):
    z, source, interface = make_grid(Q)
    n, n_in = len(z), interface + 1
    K_in, M_in = stiffness(z[:n_in], Q, 1.0), mass(z[:n_in])
    empty = csc_matrix((n - n_in, n_in))
    system = bmat([[stiffness(z, Q, 1.0), vstack([K_in, empty])],
                   [hstack([-k_tf**2 * M_in, empty.T]),
                    K_in + k_tf**2 / (eps - 1) * M_in]], format="csc")
    rhs = np.zeros(n + n_in)
    rhs[source] = 4 * np.pi
    direct = spsolve(system, rhs)[source] * Q / (2 * np.pi)
    assert abs(direct / (sheet(Q, 0.0) + nonlocal_reflection(Q)) - 1) < 4e-3

x, wx = np.polynomial.legendre.leggauss(400)
Qn, wn = (x + 1) * 4 / depth, wx * 4 / depth
short = R_cells[:21]
dW_nonlocal = COUL * np.array([np.sum(wn * j0(Qn * R) * nonlocal_reflection(Qn))
                               for R in short])
widening_nonlocal = (lattice_sum(w[:21], dW_nonlocal)
                     + 2 * np.sum(w[21:] * image(R_cells[21:], 2 * depth)))


def bulk_interaction(R):
    """Bulk-screened interaction of two Gaussian orbital densities."""
    q = np.arange(0, 75, 0.05)
    weight = np.full(len(q), 0.05)
    weight[0] *= 0.5
    inverse_eps = 1 - k_tf**2 / (q**2 + kappa**2)
    kernel = weight * np.exp(-(q * width)**2) * inverse_eps
    return COUL * 2 / np.pi * np.sinc(np.outer(R, q) / np.pi) @ kernel


assert abs(bulk_interaction(np.array([2.0]))[0] * eps * 2.0 / COUL - 1) < 1e-3
W_bulk = bulk_interaction(R_cells)
exchange_on = w[0] * W_bulk[0]
exchange_off = lattice_sum(w, W_bulk) - exchange_on
extra_on = w[0] * image(0.0, 2 * depth)
extra_off = widening - extra_on


# ---------- polarization of the surface chains themselves ----------
def polarizability(H):
    E, V = np.linalg.eigh(H)
    half = len(H) // 2
    pairs = V[:, :half, None] * V[:, None, half:]
    pairs = pairs / np.sqrt(E[None, None, half:] - E[None, :half, None])
    pairs = pairs.reshape(len(H), -1)
    return -4 * pairs @ pairs.T


H_small = ring_hamiltonian(12, delta, hop)
probe = np.cos(1.3 * np.arange(24)**1.5)
step = 1e-4
response = (np.diag(density_matrix(H_small + step * np.diag(probe)))
            - np.diag(density_matrix(H_small - step * np.diag(probe)))) / step
assert np.allclose(response, polarizability(H_small) @ probe, atol=1e-4)


def chain_screened_widening(n_cells, n_chains):
    n = 2 * n_cells
    ix, iy = ring_steps(n), ring_steps(n_chains)
    table_R = np.hypot.outer(np.arange(n_cells + 1) * period / 2,
                             np.arange(n_chains // 2 + 1) * spacing)
    table = bulk_interaction(table_R.ravel()).reshape(table_R.shape)
    site = np.tile(np.arange(n), n_chains)
    chain = np.repeat(np.arange(n_chains), n)
    X, Y = ix[np.ix_(site, site)], iy[np.ix_(chain, chain)]
    v_bulk = table[X, Y]
    v_surface = v_bulk + image(table_R, 2 * depth)[X, Y]
    H_chain = ring_hamiltonian(n_cells, delta, hop)
    P = np.kron(np.eye(n_chains), polarizability(H_chain))
    one = np.eye(len(P))
    W_b = np.linalg.solve(one - v_bulk @ P, v_bulk[:, :n])[:n]
    W_s = np.linalg.solve(one - v_surface @ P, v_surface[:, :n])[:n]
    dW = W_s - W_b
    dW = 0.5 * (dW + dW.T)
    v, c = band_edges(H_chain + self_energy(density_matrix(H_chain), dW))
    return c - v - 2 * delta


own_small = chain_screened_widening(32, 11)
own_large = chain_screened_widening(48, 15)
assert own_large > 0 and abs(own_large - own_small) < 0.01

plasmon = np.sqrt(4 * np.pi * density_au / 2) * HARTREE
band_top = np.sqrt(delta**2 + 4 * hop**2)
kT = sc.k * temperature / sc.e

print(f"Inputs: eps = {eps:.1f}, depth = {depth:.3f} nm")
print(f"Chain period {period:.3f} nm, chain spacing {spacing:.3f} nm")
print(f"Starting gap {2*delta:.3f} eV, hopping {hop:.3f} eV")
print(f"Orbital width {width:.3f} nm, buckling {buckle:.3f} nm")
print(f"Cubic cell edge {cubic_edge:.3f} nm, temperature {temperature:.0f} K")
print(f"Coulomb constant {COUL:.5f} eV nm")
print(f"In-plane screening, finite elements: {plane_screening:.4f}")
print(f"In-plane screening, (eps+1)/2: {(eps+1)/2:.4f}")
print(f"Far-pair ratio 2 eps/(eps+1): {2*eps/(eps+1):.4f}")
print(f"Image strength g: {g:.5f}")
for R in (0.2, 0.4, 0.8, 2.0, 4.0):
    value = COUL / (eps * R) + image(R, 2 * depth)
    print(f"R = {R:.1f} nm: W = {value:.4f} eV, screening {COUL/(R*value):.3f}")
print(f"On-site image term dW(0): {image(0.0, 2*depth):.4f} eV")
print(f"Same from finite elements: {image_numeric[eps][0]:.4f} eV")
print(f"Localized limit: empty level {c_loc-delta:+.4f} eV")
print(f"Localized limit: filled level {v_loc+delta:+.4f} eV")
print("Weights w_0 to w_4:", " ".join(f"{value:.4f}" for value in w[:5]))
print(f"Gap widening, weighted sum: {widening:.4f} eV")
print(f"Gap widening, ring diagonalization: {widening_ring:.4f} eV")
print(f"Gap widening in hartree: {widening/HARTREE:.5f}")
print(f"Bulk-surrounded exchange, on-site: {exchange_on:.4f} eV")
print(f"Bulk-surrounded exchange, other cells: {exchange_off:.4f} eV")
print(f"Surface addition, on-site: {extra_on:.4f} eV")
print(f"Surface addition, other cells: {extra_off:.4f} eV")
print(f"Surface/bulk ratio, other cells: {1+extra_off/exchange_off:.3f}")
print(f"Surface/bulk ratio, all: {1+widening/(exchange_on+exchange_off):.3f}")
for trial in (0.10, 0.20, 0.30):
    value = lattice_sum(w, image(R_cells, 2 * trial))
    print(f"Widening at depth {trial:.2f} nm: {value:.4f} eV")
for trial in (0.25, 1.00):
    value = lattice_sum(exchange_weights(delta, trial, count),
                        image(R_cells, 2 * depth))
    print(f"Widening at hopping {trial:.2f} eV: {value:.4f} eV")
print(f"Bulk screening wave number kappa: {kappa:.2f} 1/nm")
print(f"Widening with nonlocal screening: {widening_nonlocal:.4f} eV")
print(f"Widening with chain polarization: {own_large:.4f} eV")
print(f"Cluster shift, 32x11 to 48x15 cells: {own_large-own_small:+.5f} eV")
print(f"Widening, filled atoms outward: {buckled_widening(buckle):.4f} eV")
print(f"Widening, filled atoms inward: {buckled_widening(-buckle):.4f} eV")
print(f"Widening with consistent rho: {widening_sc:.4f} eV")
print(f"Orbital-width factor on dW(0): {erf(depth/width):.4f}")
print(f"Surface plasmon energy estimate: {plasmon:.2f} eV")
print(f"Largest band energy / plasmon energy: {band_top/plasmon:.3f}")
print(f"Thermal factor exp(-gap/2kT): {np.exp(-delta/kT):.2e}")
print("PASS")
```

Running it gives:

```
Inputs: eps = 12.0, depth = 0.150 nm
Chain period 0.384 nm, chain spacing 0.665 nm
Starting gap 0.400 eV, hopping 0.500 eV
Orbital width 0.080 nm, buckling 0.050 nm
Cubic cell edge 0.543 nm, temperature 300 K
Coulomb constant 1.43996 eV nm
In-plane screening, finite elements: 6.5000
In-plane screening, (eps+1)/2: 6.5000
Far-pair ratio 2 eps/(eps+1): 1.8462
Image strength g: 0.07051
R = 0.2 nm: W = 0.8816 eV, screening 8.167
R = 0.4 nm: W = 0.5031 eV, screening 7.156
R = 0.8 nm: W = 0.2688 eV, screening 6.695
R = 2.0 nm: W = 0.1102 eV, screening 6.533
R = 4.0 nm: W = 0.0553 eV, screening 6.508
On-site image term dW(0): 0.3385 eV
Same from finite elements: 0.3385 eV
Localized limit: empty level +0.1692 eV
Localized limit: filled level -0.1692 eV
Weights w_0 to w_4: 0.3789 0.1369 0.0708 0.0402 0.0238
Gap widening, weighted sum: 0.2159 eV
Gap widening, ring diagonalization: 0.2159 eV
Gap widening in hartree: 0.00794
Bulk-surrounded exchange, on-site: 0.7325 eV
Bulk-surrounded exchange, other cells: 0.1271 eV
Surface addition, on-site: 0.1283 eV
Surface addition, other cells: 0.0877 eV
Surface/bulk ratio, other cells: 1.690
Surface/bulk ratio, all: 1.251
Widening at depth 0.10 nm: 0.2881 eV
Widening at depth 0.20 nm: 0.1759 eV
Widening at depth 0.30 nm: 0.1303 eV
Widening at hopping 0.25 eV: 0.2668 eV
Widening at hopping 1.00 eV: 0.1636 eV
Bulk screening wave number kappa: 21.79 1/nm
Widening with nonlocal screening: 0.2143 eV
Widening with chain polarization: 0.1293 eV
Cluster shift, 32x11 to 48x15 cells: -0.00139 eV
Widening, filled atoms outward: 0.2196 eV
Widening, filled atoms inward: 0.2196 eV
Widening with consistent rho: 0.2262 eV
Orbital-width factor on dW(0): 0.9920
Surface plasmon energy estimate: 11.74 eV
Largest band energy / plasmon energy: 0.087
Thermal factor exp(-gap/2kT): 4.37e-04
PASS
```
